# Geometric potential of an electron in a thin curved wire: a numerical check

```python
"""Geometric potential of a thin curved wire with isotropic effective mass m:
    V_g = -hbar^2 kappa^2 / (8 m),   kappa = curvature of the wire axis.
The helix and U-bend tests use energies 2 m E / hbar^2, where V_g = -kappa^2/4;
the ring and finite-wall tests use nm and meV.
tau = torsion, k = wave number along the axis, w = width, R = bend radius.
The example uses nm and meV; its material parameters are rough typical values.
"""
import numpy as np
import sympy as sp
from numpy.polynomial import legendre as leg
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse import diags, kron
from scipy.sparse.linalg import eigsh
from scipy.special import j0, y0

# ---- Operator identity for a curve whose curvature varies along its length
s, x, y = sp.symbols("s x y", real=True)
k1, k2 = sp.cos(2*s) + s/3, sp.sin(s)/2
h = 1 - k1*x - k2*y
chi = sp.exp(s*x)*sp.cos(y + s)
psi = chi/sp.sqrt(h)
laplacian = (sp.diff(sp.diff(psi, s)/h, s) + sp.diff(h*sp.diff(psi, x), x)
             + sp.diff(h*sp.diff(psi, y), y))/h
transformed = (sp.diff(sp.diff(chi, s)/h**2, s) + sp.diff(chi, x, 2)
               + sp.diff(chi, y, 2)
               + chi*((k1**2 + k2**2)/(4*h**2) - sp.diff(h, s, 2)/(2*h**3)
                      + 5*sp.diff(h, s)**2/(4*h**4)))
identity = sp.sqrt(h)*laplacian - transformed
for point in [(0.3, 0.2, -0.1), (1.1, -0.3, 0.2), (-0.7, 0.1, 0.4)]:
    values = {v: sp.Rational(str(p)) for v, p in zip((s, x, y), point)}
    assert abs(sp.N(identity.subs(values), 30)) < 1e-20


# ---- Three-dimensional helical wires, metric taken from the embedding
def helix_level(shape, half_x, half_y, kappa, tau, k):
    """Lowest Dirichlet level at wave number k; section fixed in Frenet frame."""
    t, wt = leg.leggauss(20)
    if shape == "disc":
        rad, ang = np.meshgrid((t + 1)/2, 2*np.pi*np.arange(40)/40,
                               indexing="ij")
        X, Y = (rad*np.cos(ang)).ravel(), (rad*np.sin(ang)).ravel()
        weight = (rad*(wt/2)[:, None]*2*np.pi/40).ravel()
        env, env_x, env_y = 1 - X**2 - Y**2, -2*X, -2*Y
    else:
        X, Y = [g.ravel() for g in np.meshgrid(t, t, indexing="ij")]
        weight = np.outer(wt, wt).ravel()
        env = (1 - X**2)*(1 - Y**2)
        env_x, env_y = -2*X*(1 - Y**2), -2*Y*(1 - X**2)
    unit = np.eye(7)
    px, py = leg.legval(X, unit), leg.legval(Y, unit)
    dx, dy = leg.legval(X, leg.legder(unit)), leg.legval(Y, leg.legder(unit))
    nq = X.size
    poly = (px[:, None]*py[None]).reshape(-1, nq)
    f = env*poly
    fx = (env_x*poly + env*(dx[:, None]*py[None]).reshape(-1, nq))/half_x
    fy = (env_y*poly + env*(px[:, None]*dy[None]).reshape(-1, nq))/half_y
    jac = np.tile(np.eye(3), (nq, 1, 1))
    if kappa**2 + tau**2 > 0:
        total = kappa**2 + tau**2
        A, b, c = kappa/total, tau/total, 1/np.sqrt(total)
        u = 1e-30j/c                       # complex-step derivative along s
        cu, su = np.cos(u), np.sin(u)
        axis = np.array([A*cu, A*su, b*u])
        normal = np.array([-cu, -su, 0])
        binormal = np.array([b*su, -b*cu, A])/c
        place = (axis + np.outer(half_x*X, normal)
                 + np.outer(half_y*Y, binormal))
        jac[:, :, 0] = place.imag/1e-30
        jac[:, :, 1], jac[:, :, 2] = normal.real, binormal.real
    inverse = np.linalg.inv(np.einsum("qca,qcb->qab", jac, jac))
    vol = weight*np.abs(np.linalg.det(jac))
    grad = np.array([1j*k*f, fx, fy])
    raised = np.einsum("qab,bjq->ajq", inverse, grad)
    K = sum((grad[a].conj()*vol) @ raised[a].T for a in range(3))
    M = (f*vol) @ f.T
    return eigh((K + K.conj().T)/2, M, eigvals_only=True,
                subset_by_index=[0, 0])[0]


def helix_shift(shape, hx, hy, kappa, tau, k):
    return (helix_level(shape, hx, hy, kappa, tau, k)
            - helix_level(shape, hx, hy, 0, 0, 0))


def twist_factor(ratio):
    """Integral of |(x d/dy - y d/dx) phi|^2 for a rectangle of side ratio."""
    return (np.pi**2/12 - 0.5)*(ratio**2 + ratio**-2) - 0.5


helix_rows = []
for label, shape, hx, hy, kap, tau, k in [
        ("disc, planar ring", "disc", .03, .03, 1, 0, 0),
        ("disc, helix", "disc", .03, .03, 2, 1.5, 0),
        ("disc, helix, moving", "disc", .03, .03, 2, 1.5, 1.5),
        ("square, twisted straight", "box", .03, .03, 0, 2, 0),
        ("rectangle 3:2, helix", "box", .036, .024, 1, 2, 0)]:
    found = helix_shift(shape, hx, hy, kap, tau, k)
    twist = 0 if shape == "disc" else tau**2*twist_factor(hx/hy)
    expected = k**2 - kap**2/4 + twist
    assert abs(found - expected) < 0.01    # remainder is of order (size)^2
    helix_rows.append((label, kap, tau, k, found, expected))

# ---- Example parameters (rough, typical of an InGaAs channel)
width, radius = 10.0, 30.0                 # nm, square section and bend radius
mass, gap = 0.043, 740.0                   # free-electron masses, meV
barrier, barrier_mass = 500.0, 0.075       # InAlAs-like barrier, meV and masses
unit = const.hbar**2/(2*const.m_e)/const.e*1e21      # meV nm^2
V_g = -unit/(4*mass*radius**2)
E_width = unit*np.pi**2/(mass*width**2)

# ---- Hard-wall annulus: Bessel level against the corrected formula
lo, hi = radius - width/2, radius + width/2
p = brentq(lambda q: j0(q*lo)*y0(q*hi) - j0(q*hi)*y0(q*lo),
           0.9*np.pi/width, 1.1*np.pi/width, xtol=1e-15, rtol=1e-14)
ring_shift = unit/mass*(p**2 - (np.pi/width)**2)
x2_hard = width**2*(1/12 - 1/(2*np.pi**2))
corrected = V_g*(1 + 3*x2_hard/radius**2)
assert abs(ring_shift/corrected - 1) < 2e-3


# ---- Finite walls: radial finite elements at several masses and radii
def radial_level(m_in, m_out, bend_radius=np.inf):
    nodes = np.linspace(-15, 15, 3001)
    step = nodes[1] - nodes[0]
    mid = (nodes[1:] + nodes[:-1])/2
    inside = np.abs(mid) < width/2
    measure = 1 + mid/bend_radius
    stiff = unit/np.where(inside, m_in, m_out)*measure/step
    pot = np.where(inside, 0, barrier)*measure*step
    norm = measure*step

    def assemble(diagonal, off):
        return diags([off[1:-1], diagonal[:-1] + diagonal[1:], off[1:-1]],
                     [-1, 0, 1], format="csc")
    K = assemble(stiff + pot/3, -stiff + pot/6)
    M = assemble(norm/3, norm/6)
    value, vector = eigsh(K, 1, M, sigma=0)
    dens = vector[:, 0]**2
    return value[0], np.sum(dens*nodes[1:-1]**2)/np.sum(dens)


scaling_rows = []
for m_test, r_test in [(0.03, 30), (0.06, 30), (0.06, 60)]:
    flat, x2 = radial_level(m_test, m_test)
    shift = radial_level(m_test, m_test, r_test)[0] - flat
    leading = -unit/(4*m_test*r_test**2)
    assert abs(shift/(leading*(1 + 3*x2/r_test**2)) - 1) < 4e-3
    scaling_rows.append((m_test, r_test, shift, leading))
E_soft = radial_level(mass, barrier_mass)[0]
soft_shift = radial_level(mass, barrier_mass, radius)[0] - E_soft


# ---- Two-dimensional U-bend with straight leads: binding in units 1/R^2
def bend_binding(w):
    half = np.pi/2
    inner = half - np.r_[0, np.geomspace(0.03*w, half, 90)]
    outer = half + np.geomspace(0.03*w, 30, 150)
    nodes = np.r_[inner[::-1], outer]
    length = np.diff(nodes)
    bent = (nodes[1:] + nodes[:-1])/2 < half
    t, wt = leg.leggauss(24)
    P, dP = leg.legval(t, np.eye(8)), leg.legval(t, leg.legder(np.eye(8)))
    f, df = (1 - t**2)*P, ((1 - t**2)*dP - 2*t*P)*2/w
    K = M = 0
    for mask, metric in [(bent, 1 + w*t/2), (~bent, np.ones_like(t))]:
        inv, mas = mask/length, mask*length

        def line(d, off):
            main = np.r_[d, 0] + np.r_[0, d]
            return diags([off[:-1], main[:-1], off[:-1]], [-1, 0, 1])
        S, L = line(inv, -inv), line(mas/3, mas/6)
        K = K + kron(S, (f*wt/metric) @ f.T) + kron(L, (df*wt*metric) @ df.T)
        M = M + kron(L, (f*wt*metric) @ f.T)
    threshold = (np.pi/w)**2
    level = eigsh(K.tocsc(), 1, M.tocsc(), sigma=threshold - 0.3,
                  return_eigenvectors=False)[0]
    return threshold - level


z0 = np.pi/4
z = brentq(lambda q: q*np.tan(q) - np.sqrt(z0**2 - q**2), 1e-6, z0 - 1e-12)
bound_fraction = 1 - (z/z0)**2
thin_fraction = 4*bend_binding(0.05)
wide_fraction = 4*bend_binding(width/radius)
assert abs(thin_fraction/bound_fraction - 1) < 0.015
assert abs(wide_fraction/bound_fraction - 1) < 0.05
binding = bound_fraction*abs(V_g)

# ---- Sizes of neglected effects
kelvin = const.k/const.e*1e3               # meV per kelvin
layer = 0.29                               # nm, about one atomic layer
layer_shift = E_width*((width/(width - layer))**2 - 1)
kane = 1/np.sqrt(1 + 4*(2*E_width)/gap)    # from E(1+E/gap) = parabolic energy
decay = np.sqrt(barrier_mass*(barrier - 2*E_soft)/unit)
arm_gap = 2*radius - width
log_tunnel = -2*decay*arm_gap/np.log(10)
rashba, deformation, strain = 10.0, 7000.0, 1e-3     # meV nm, meV, fraction
rashba_energy = mass*rashba**2/(4*unit)
si_t, si_l = 0.19, 0.92
si_change = unit*np.pi**2/width**2*(1/si_t - 1/si_l)

print("Helical wires: shift times 2m/hbar^2, numerical and formula")
for label, kap, tau, k, found, expected in helix_rows:
    print(f" {label}: kappa={kap} tau={tau} k={k}: {found:.4f}, {expected:.4f}")
print("Finite walls, equal masses: numerical shift and -hbar^2/(8 m R^2)")
for m_test, r_test, shift, leading in scaling_rows:
    print(f" m={m_test} m_e, R={r_test} nm: {shift:.4f}, {leading:.4f} meV")
print(f"hbar^2/(2 m_e) = {unit:.3f} meV nm^2")
print(f"Section side {width:.0f} nm, bend radius {radius:.0f} nm, turn 180 deg")
print(f"Effective mass {mass} m_e, band gap {gap:.0f} meV (rough)")
print(f"Confinement energy per direction = {E_width:.2f} meV")
print(f"Gap to next width subband = {3*E_width:.1f} meV")
print(f"Geometric potential V_g = {V_g:.4f} meV = {V_g/kelvin:.2f} K")
print(f"Mean square offset in bend plane = {x2_hard:.3f} nm^2")
print(f"V_g with width correction = {corrected:.4f} meV")
print(f"Bessel shift of hard-wall ring = {ring_shift:.4f} meV")
print(f"Well strength z0 = {z0:.4f}, root z = {z:.4f}")
print(f"Binding/|V_g|: thin-wire formula = {bound_fraction:.4f}")
print(f"Binding/|V_g|: 2D bend, w/R=0.05 = {thin_fraction:.4f}")
print(f"Binding/|V_g|: 2D bend, w/R=1/3 = {wide_fraction:.4f}")
print(f"Binding energy, formula = {binding:.4f} meV = {binding/kelvin:.2f} K")
print(f"Binding energy, 2D bend = {wide_fraction*abs(V_g):.4f} meV")
print(f"Thermal energy: 300 K {300*kelvin:.2f}, 4.2 K {4.2*kelvin:.3f} meV")
print(f"Density with Fermi energy |V_g| = {1e7/(np.pi*radius):.3e} per cm")
print(f"Hard-wall shift if width falls by {layer} nm = {layer_shift:.2f} meV")
print(f"Hard-wall width error worth |V_g| = {abs(V_g)*width/(2*E_width):.4f} nm")
print(f"Field dropping |V_g| over 2R = {abs(V_g)/(2*radius)*1e-2:.2e} MV/cm")
print(f"Nonparabolic factor on V_g = {kane:.3f}, V_g -> {kane*V_g:.4f} meV")
print(f"Barrier {barrier:.0f} meV, barrier mass {barrier_mass} m_e (rough)")
print(f"Finite-barrier confinement energy = {E_soft:.2f} meV per direction")
print(f"Bend shift with finite barrier = {soft_shift:.4f} meV")
print(f"Tunnelling between arms, gap {arm_gap:.0f} nm: log10 = {log_tunnel:.1f}")
print(f"Rashba coupling {rashba:.0f} meV nm (rough): {rashba_energy:.4f} meV")
print(f"Residual strain {100*strain:.1f} %, potential {deformation/1e3:.0f} eV "
      f"(rough): {deformation*strain:.1f} meV")
print(f"Surface strain if bent mechanically = {50*width/radius:.1f} %")
print(f"Silicon masses {si_t}, {si_l} m_e (rough): confinement energy")
print(f" (heavy axis in plane) varies along bend by up to {si_change:.2f} meV")
print(f" while hbar^2/(8 m R^2) at {si_t} m_e = "
      f"{unit/(4*si_t*radius**2):.4f} meV")
print("tests ok")
```

Running it gives:

```
Helical wires: shift times 2m/hbar^2, numerical and formula
 disc, planar ring: kappa=1 tau=0 k=0: -0.2501, -0.2500
 disc, helix: kappa=2 tau=1.5 k=0: -1.0010, -1.0000
 disc, helix, moving: kappa=2 tau=1.5 k=1.5: 1.2517, 1.2500
 square, twisted straight: kappa=0 tau=2 k=0: 0.5788, 0.5797
 rectangle 3:2, helix: kappa=1 tau=2 k=0: 1.2263, 1.2255
Finite walls, equal masses: numerical shift and -hbar^2/(8 m R^2)
 m=0.03 m_e, R=30 nm: -0.3604, -0.3528 meV
 m=0.06 m_e, R=30 nm: -0.1795, -0.1764 meV
 m=0.06 m_e, R=60 nm: -0.0443, -0.0441 meV
hbar^2/(2 m_e) = 38.100 meV nm^2
Section side 10 nm, bend radius 30 nm, turn 180 deg
Effective mass 0.043 m_e, band gap 740 meV (rough)
Confinement energy per direction = 87.45 meV
Gap to next width subband = 262.3 meV
Geometric potential V_g = -0.2461 meV = -2.86 K
Mean square offset in bend plane = 3.267 nm^2
V_g with width correction = -0.2488 meV
Bessel shift of hard-wall ring = -0.2488 meV
Well strength z0 = 0.7854, root z = 0.6332
Binding/|V_g|: thin-wire formula = 0.3501
Binding/|V_g|: 2D bend, w/R=0.05 = 0.3490
Binding/|V_g|: 2D bend, w/R=1/3 = 0.3460
Binding energy, formula = 0.0862 meV = 1.00 K
Binding energy, 2D bend = 0.0852 meV
Thermal energy: 300 K 25.85, 4.2 K 0.362 meV
Density with Fermi energy |V_g| = 1.061e+05 per cm
Hard-wall shift if width falls by 0.29 nm = 5.30 meV
Hard-wall width error worth |V_g| = 0.0141 nm
Field dropping |V_g| over 2R = 4.10e-05 MV/cm
Nonparabolic factor on V_g = 0.717, V_g -> -0.1765 meV
Barrier 500 meV, barrier mass 0.075 m_e (rough)
Finite-barrier confinement energy = 48.04 meV per direction
Bend shift with finite barrier = -0.2012 meV
Tunnelling between arms, gap 50 nm: log10 = -38.7
Rashba coupling 10 meV nm (rough): 0.0282 meV
Residual strain 0.1 %, potential 7 eV (rough): 7.0 meV
Surface strain if bent mechanically = 16.7 %
Silicon masses 0.19, 0.92 m_e (rough): confinement energy
 (heavy axis in plane) varies along bend by up to 15.70 meV
 while hbar^2/(8 m R^2) at 0.19 m_e = 0.0557 meV
tests ok
```
